# Canonical two-centre integrals and the inverse power law

## What I want to show

Two equal atoms A and B sit a distance $R$ apart, and each carries a shell of $2l+1$ orbitals. I claim that the hopping integrals are

$$t_m=(-1)^{l+m+1}\,2(2l+1)\binom{2l}{l+m}\,\Delta\left(\frac{S}{R}\right)^{2l+1},\qquad \binom{2l}{l+m}=\frac{(2l)!}{(l+m)!\,(l-m)!}. \tag{1}$$

For $l=2$ this reads

$$dd\sigma:dd\pi:dd\delta=-6:4:-1,\quad\text{times } 10\,\Delta\,(S/R)^5,$$

and for $l=3$

$$ff\sigma:ff\pi:ff\delta:ff\varphi=20:-15:6:-1,\quad\text{times } 14\,\Delta\,(S/R)^7.$$

I derive (1) first by re-expanding a tail in real space, then by integrating out plane waves.

## Conventions

- The $z$ axis runs from A to B, and the orbitals on both atoms refer to parallel axes. This fixes the signs in (1).
- Orbitals are a radial function times $Y_{lm}$ with the Condon–Shortley phase. Rotation symmetry about the bond makes the hopping diagonal in $m$, and reflection in a plane through the bond gives $t_m=t_{-m}$. The real combinations of $\pm m$ therefore have the same integrals, and I take $m\ge 0$ below. The labels $\sigma,\pi,\delta,\varphi$ mean $m=0,1,2,3$.
- $S$ is the atomic-sphere radius, $m_e$ the electron mass, and the zero of energy is the flat potential between the atoms.
- Outside its atom, an orbital with zero kinetic energy obeys Laplace's equation. Its decaying solution is $a\,r^{-l-1}Y_{lm}$, and I call $a$ the tail coefficient.
- The energy $\Delta$ measures the strength of the tail:

$$\Delta=\frac{\hbar^2a^2}{4m_eS^{2l+1}}. \tag{2}$$

Here $a$ belongs to an orbital whose localised part has unit norm. Route 1 shows that this $\Delta$ is the inverse energy slope of the potential function.

## Route 1: expand the tail, then cancel it

### The tail seen from the neighbour

Let $\mathbf r$ be measured from B, so that the vector from A is $\mathbf r_A=\mathbf r+R\hat{\mathbf z}$. For $r<R$ the tail of A is a regular harmonic function around B, with the same azimuthal factor $e^{im\phi}$. Hence

$$\frac{P_l^m(\cos\theta_A)}{r_A^{\,l+1}}e^{im\phi}=\sum_{l'\ge m}c_{l'}\,r^{l'}P_{l'}^m(\cos\theta)\,e^{im\phi}. \tag{3}$$

I find the $c_{l'}$ by going close to the axis, at distance $\rho\to0$ from it. There

$$P_l^m(\cos\theta)\to(-1)^mK_{lm}\sin^m\theta,\qquad K_{lm}=\left.\frac{d^mP_l}{dx^m}\right|_{x=1}=\frac{(l+m)!}{2^m\,m!\,(l-m)!}.$$

With $\sin\theta_A=\rho/r_A$ and $\sin\theta=\rho/r$, both sides of (3) start with $\rho^m$. I divide by the common factor $(-1)^m\rho^me^{im\phi}$ and obtain

$$\frac{K_{lm}}{(R+z)^{l+m+1}}=\sum_{l'\ge m}c_{l'}K_{l'm}\,z^{l'-m}.$$

The binomial series of the left side has the coefficient of $z^{l'-m}$

$$K_{lm}\,(-1)^{l'-m}\,\frac{(l+l')!}{(l'-m)!\,(l+m)!}\,\frac{1}{R^{\,l+l'+1}}.$$

Equating powers and inserting the two $K$ factors gives

$$c_{l'}=(-1)^{l'-m}\frac{(l+l')!}{(l-m)!\,(l'+m)!}\,\frac1{R^{\,l+l'+1}}.$$

For $l'=l$ the normalisation of $Y_{lm}$ is the same on both sides and drops out. The component of the tail with the neighbour's own $l$ is

$$\frac{Y_{lm}(\hat{\mathbf r}_A)}{r_A^{\,l+1}}\;\longrightarrow\;(-1)^{l+m}\binom{2l}{l+m}\frac{r^l}{R^{2l+1}}\,Y_{lm}(\hat{\mathbf r}). \tag{4}$$

The alternating signs, the binomial ratios and the power law are already here. The power $2l+1$ is made of $l+1$ from the decay of the tail and $l$ from the derivatives that pick out $r^l$ at the neighbour.

The expansion of B's tail about A has $-R\hat{\mathbf z}$ in place of $R\hat{\mathbf z}$. Inversion multiplies each of the two harmonics by $(-1)^l$, so the coefficient in (4) is unchanged and the hopping matrix is symmetric.

### The prefactor from tail cancellation

Inside a sphere of radius $S$ the radial solution $\phi(E,r)$ has the logarithmic derivative $D(E)=S\phi'(S)/\phi(S)$. I build an orbital whose radial part is $(S/r)^{l+1}$ outside its sphere and

$$\tilde\phi(E,r)-\alpha\,(r/S)^l$$

inside, where $\tilde\phi$ is $\phi$ rescaled. Continuity of value and slope at $S$ requires

$$\tilde\phi(S)=1+\alpha,\qquad D\,(1+\alpha)=l\alpha-(l+1),$$

and therefore

$$\alpha=-\frac{D+l+1}{D-l}.$$

Now I superpose such orbitals on all sites with amplitudes $u_i$. In sphere $i$ the term $u_i\tilde\phi$ already solves Schrödinger's equation. The rest must vanish, so the tails arriving from the other sites have to cancel $-\alpha u_i(r/S)^l$. For a bond along $z$, (4) gives the arriving tail as

$$(-1)^{l+m}\binom{2l}{l+m}\left(\frac SR\right)^{2l+1}\left(\frac rS\right)^l u_j .$$

I multiply the cancellation condition by $2(2l+1)$ and define the potential function

$$P(E)=2(2l+1)\frac{D(E)+l+1}{D(E)-l}.$$

The condition becomes

$$P(E)\,u_i=\sum_{j\ne i}\mathcal S_{ij}u_j,\qquad \mathcal S_m=(-1)^{l+m+1}\,2(2l+1)\binom{2l}{l+m}\left(\frac SR\right)^{2l+1}. \tag{5}$$

The extra minus sign comes from moving the tails to the other side. For other bond directions $\mathcal S_{ij}$ is this diagonal matrix rotated to the direction of the bond.

Let $C$ be the energy where $D=-(l+1)$, so that $P(C)=0$. To first order $P=(E-C)/\Delta$, where $1/\Delta$ is the slope of $P$ at $C$. Equation (5) then turns into an ordinary eigenvalue problem,

$$E\,u_i=C\,u_i+\Delta\sum_{j\ne i}\mathcal S_{ij}u_j .$$

Its off-diagonal element is $t_m=\Delta\,\mathcal S_m$, which is (1).

### Why this is the $\Delta$ of equation (2)

At $D=-(l+1)$ the derivative of $(D+l+1)/(D-l)$ with respect to $D$ is $-1/(2l+1)$. Hence $1/\Delta=-2\,dD/dE$. The radial equations at two neighbouring energies give, through their Wronskian,

$$\frac{dD}{dE}=-\frac{2m_e}{\hbar^2}\,\frac{\int_0^S\phi^2r^2dr}{S\,\phi(S)^2}.$$

With $\phi$ normalised to one in the sphere, $\Delta=\hbar^2S\,\phi(S)^2/(4m_e)$. At the energy $C$ we have $\alpha=0$, so $\phi$ joins smoothly to the pure tail $\phi(S)(S/r)^{l+1}$ and $a=\phi(S)S^{l+1}$. Inserting this gives (2).

Combining (1) and (2) removes the explicit sphere radius:

$$t_m=(-1)^{l+m+1}(2l+1)\binom{2l}{l+m}\frac{\hbar^2a^2}{2m_e}\,\frac1{R^{2l+1}}. \tag{6}$$

This is the form that Route 2 has to reproduce.

## Route 2: integrate out the plane waves

### The model

I now start from localised states $|i,m\rangle$ of energy $\varepsilon_0$. They are normalised, orthogonal to each other and to all free-electron states, and have no direct hopping. They couple to free electrons on a shell of radius $s\le R/2$ around each site:

$$W_{im}(\mathbf r)=\langle\mathbf r|H|i,m\rangle=g\,\frac{\delta(r_i-s)}{s^2}\,Y_{lm}(\hat{\mathbf r}_i),\qquad g\ \text{real}.$$

With amplitudes $u_{im}$ on the localised states and a free-electron part $\psi$, the eigenvalue equations are

$$E\,u_{im}=\varepsilon_0u_{im}+\int W_{im}^*\,\psi\,d^3r,\qquad E\,\psi=-\frac{\hbar^2}{2m_e}\nabla^2\psi+\sum_{jm'}W_{jm'}u_{jm'} .$$

In the second equation I set $E=0$, which is the assumption of zero kinetic energy. Solving it for $\psi$ and inserting the result in the first leaves a shift of $\varepsilon_0$ and a hopping between different sites,

$$t_m=-\frac{2m_e}{\hbar^2}\int\frac{d^3k}{(2\pi)^3}\,\frac{|\tilde W_m(\mathbf k)|^2}{k^2}\,e^{-i\mathbf k\cdot\mathbf R},\qquad \tilde W_m=4\pi g(-i)^l j_l(ks)\,Y_{lm}(\hat{\mathbf k}). \tag{7}$$

### The tail coefficient

For one site with $u=1$, $\psi$ obeys $\nabla^2\psi=(2m_e/\hbar^2)W$. Its radial part is $a\,r^{-l-1}$ outside the shell and $a\,s^{-2l-1}r^l$ inside. The slope jumps at $r=s$ by

$$-(2l+1)\,a\,s^{-l-2}=\frac{2m_eg}{\hbar^2s^2},\qquad\text{so}\qquad a=-\frac{2m_e}{\hbar^2}\,\frac{g\,s^l}{2l+1}. \tag{8}$$

### The angular integral

I insert $e^{-i\mathbf k\cdot\mathbf R}=\sum_L(2L+1)(-i)^Lj_L(kR)P_L(\cos\theta_k)$ in (7) and get

$$t_m=-\frac{2m_eg^2}{\hbar^2}\,\frac2\pi\sum_L(2L+1)(-i)^L\,G_L^m\,I_L, \tag{9}$$

$$G_L^m=\int|Y_{lm}|^2P_L\,d\Omega,\qquad I_L=\int_0^\infty j_l(ks)^2\,j_L(kR)\,dk .$$

Since $|Y_{lm}|^2$ is an even polynomial of degree $2l$ in $x=\cos\theta$, the sum contains $L=0,2,\dots,2l$.

### The radial integral leaves one term

For even $L$ the integrand of $I_L$ is even in $k$, so I integrate over the whole line and halve the result. I replace $j_L$ by $h_L^{(1)}=j_L+iy_L$. The added part is odd in $k$, and its principal value is zero. For $R\ge2s$ the product $j_l(ks)^2h_L^{(1)}(kR)$ falls off at least as $|k|^{-3}$ in the upper half plane, so the contour can be closed there.

Near $k=0$ the product behaves as $k^{2l-L-1}$.

- For $L<2l$ there is no pole, and $I_L=0$.
- For $L=2l$ there is a simple pole on the contour, which contributes $\pi i$ times its residue.

The small-argument forms are $j_l(x)\to x^l/(2l+1)!!$ and $h_L^{(1)}(x)\to-i\,(2L-1)!!/x^{L+1}$. They give

$$I_{2l}=\frac\pi2\,\frac{(4l-1)!!}{[(2l+1)!!]^2}\,\frac{s^{2l}}{R^{2l+1}}. \tag{10}$$

In this route the power law is the residue of a pole at $k=0$.

### The surviving angular factor

$P_{2l}$ is orthogonal to all lower powers of $x$, so I need only the term $x^{2l}$ of $|Y_{lm}|^2$. The factor $(1-x^2)^m$ contributes $(-1)^mx^{2m}$, and $d^mP_l/dx^m$ has the leading coefficient $(2l-1)!!/(l-m)!$. With $\int_{-1}^1x^{2l}P_{2l}\,dx=2\,(2l)!/(4l+1)!!$ I find

$$G_{2l}^m=(-1)^m(2l+1)\,\frac{[(2l-1)!!]^2}{(4l+1)!!}\binom{2l}{l+m}. \tag{11}$$

The alternating sign now stems from $(1-x^2)^m$.

### Assembly

I put (10) and (11) into (9), with $(-i)^{2l}=(-1)^l$. The double factorials combine to $1/(2l+1)$:

$$t_m=(-1)^{l+m+1}\,\frac{2m_eg^2}{\hbar^2}\,\frac{1}{2l+1}\binom{2l}{l+m}\frac{s^{2l}}{R^{2l+1}} .$$

Equation (8) replaces $g^2s^{2l}$ by $(2l+1)^2\hbar^4a^2/(4m_e^2)$. The shell radius $s$ disappears, and the result is (6). With (2) it becomes (1).

## Two consequences

**Trace.** For $l\ge1$ the binomial theorem gives $\sum_{m=-l}^{l}t_m\propto(1-1)^{2l}=0$. With the $\pm m$ pairs counted twice, the $d$ integrals give $-6+8-2=0$ and the $f$ integrals $20-30+12-2=0$.

**Second moment.** Let each atom have $Z$ neighbours at distance $R$ and no further hopping. The mean square of $E-C$ over the band is the trace of $(H-C)^2$ divided by the number of states. Rotating a bond does not change $\sum_mt_m^2$, and $\sum_m\binom{2l}{l+m}^2=\binom{4l}{2l}$. The root-mean-square half-width is therefore

$$w=2(2l+1)\,\Delta\left(\frac SR\right)^{2l+1}\sqrt{\frac{Z}{2l+1}\binom{4l}{2l}}. \tag{12}$$

## Numbers for a model wiring metal

I take a model face-centred cubic wiring metal with $Z=12$ and an assumed neighbour distance of 2.6 Å. The sphere holds the volume per atom, so

$$\frac SR=\left(\frac{3\sqrt2}{8\pi}\right)^{1/3},$$

which is 0.5527, and $S$ is 1.44 Å. The $d$ shell has an assumed $\Delta$ of 0.15 eV. For comparison I put an $f$ shell with an assumed $\Delta$ of 0.01 eV on the same lattice.

In a third case I compress the $d$ metal uniformly to an assumed neighbour distance of 2.55 Å and hold the tail coefficient $a$ fixed. Equation (6) then applies with the old $a$ and the new $R$.

| Integral (meV) | $d$ shell | $d$ shell, compressed | $f$ shell |
|---|---|---|---|
| $\sigma$ | −464 | −511 | 44.1 |
| $\pi$ | 309 | 341 | −33.1 |
| $\delta$ | −77.3 | −85.2 | 13.2 |
| $\varphi$ | – | – | −2.20 |
| $w$ from (12) | 1000 | 1100 | 87.8 |

The compression shortens the bond by 1.9 % and raises every $d$ integral by 10.2 %. At fixed $a$ the same compression would raise the $f$ integrals by 14.6 %, because the exponent is 7 instead of 5.

There is a second way to read the compression. $S/R$ is fixed by the lattice type, so in (1) the whole change sits in $\Delta$, which by (2) grows as $S^{-(2l+1)}$ at fixed $a$.

## What each route assumes

**Both routes** assume

- a flat potential between the atoms and zero kinetic energy there, which makes the tail a pure power;
- hopping within one $l$ shell, without mixing into other shells;
- the tail coefficient $a$ of a localised part with unit norm, which ties the result to $\Delta$ through (2).

**Route 1** further assumes

- a spherical potential inside each sphere;
- $S<R$, so that the expansion (3) converges throughout the neighbour's sphere;
- tail cancellation sphere by sphere, with no correction for overlap. In the face-centred cubic model $S$ exceeds $R/2$, so the spheres do overlap;
- a potential function that is linear in energy around $C$.

It needs no model of how the orbital couples to free electrons, since $D(E)$ carries all information about the atom.

**Route 2** further assumes

- a discrete localised level, orthogonal to the free-electron states;
- free-electron states that feel the atoms through the coupling $W$ alone;
- coupling on a shell with $s\le R/2$, which closes the contour and removes every $L<2l$;
- $E=0$ in the free-electron equation, so that the hopping does not depend on energy.

It needs neither the expansion of a tail about a neighbour nor a logarithmic derivative. The atomic-sphere radius enters when $a$ is rewritten as $\Delta$.